# Out-of-plane permittivity of a (101) rutile titania film: test program

```python
"""Out-of-plane permittivity of a (101) film of tetragonal rutile.

Result under test, for a wide film between equipotential plates:
    eps_n = (eps_a*c**2 + eps_c*a**2) / (a**2 + c**2)
eps_a, eps_c: relative permittivity perpendicular to and along the c axis.
a, c: lattice constants. The film normal is perpendicular to the (101) plane.
The remaining estimates size effects left out of this ideal result.
Most quantities are in SI units internally; some, as comments note, are not.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

e, eps0, kB = const.e, const.epsilon_0, const.k
hbar, m0 = const.hbar, const.m_e


def plate_capacitance(width, height, tensor, n=16):
    """Capacitance per depth / eps0; no flux crosses the side walls.

    Bilinear square finite elements, n elements per unit length.
    """
    nx, nz = width * n, height * n
    index = np.arange((nx + 1) * (nz + 1)).reshape(nz + 1, nx + 1)
    cells = np.stack([index[:-1, :-1], index[:-1, 1:],
                      index[1:, :-1], index[1:, 1:]], axis=-1).reshape(-1, 4)
    points = 0.5 + np.array([-0.5, 0.5]) / np.sqrt(3)
    local = np.zeros((4, 4))
    for x in points:
        for z in points:
            grad = np.array([[-(1 - z), 1 - z, -z, z],
                             [-(1 - x), -x, 1 - x, x]])
            local += 0.25 * grad.T @ tensor @ grad
    rows = np.repeat(cells, 4, axis=1).ravel()
    cols = np.tile(cells, (1, 4)).ravel()
    values = np.tile(local.ravel(), len(cells))
    matrix = coo_matrix((values, (rows, cols)),
                        shape=(index.size, index.size)).tocsr()
    potential = np.zeros(index.size)
    potential[index[-1]] = 1.0
    free = index[1:-1].ravel()
    potential[free] = spsolve(matrix[free][:, free].tocsc(),
                              -(matrix[free] @ potential))
    return potential @ (matrix @ potential)


# Orientation and permittivity
eps_a, eps_c = 86.0, 170.0
a, c = 4.594, 2.959  # angstrom; only their ratio matters
cos2 = a**2 / (a**2 + c**2)
sin2 = 1 - cos2
theta = np.arccos(np.sqrt(cos2))
eps_n = (eps_a * c**2 + eps_c * a**2) / (a**2 + c**2)

# Geometry from two lattice vectors lying in the plane
in_plane = np.array([-a, 0.0, c])
normal = np.cross(np.array([0.0, a, 0.0]), in_plane)
normal /= np.linalg.norm(normal)
tangent = in_plane / np.linalg.norm(in_plane)
assert abs(normal[2]**2 - cos2) < 1e-12
crystal_tensor = np.diag([eps_a, eps_a, eps_c])
frame = np.array([tangent, normal])
film_tensor = frame @ crystal_tensor @ frame.T

# Added width isolates the interior of a wide film
cap5 = plate_capacitance(5, 1, film_tensor)
cap7 = plate_capacitance(7, 1, film_tensor)
eps_wide = (cap7 - cap5) / 2
assert abs(eps_wide - eps_n) < 0.01
assert abs(eps_n - 145) < 1

# Added height isolates the interior of a narrow pillar
eps_pillar = 1 / (sin2 / eps_a + cos2 / eps_c)
inverse5 = 1 / plate_capacitance(1, 5, film_tensor)
inverse7 = 1 / plate_capacitance(1, 7, film_tensor)
eps_pillar_numeric = 2 / (inverse7 - inverse5)
assert abs(eps_pillar_numeric - eps_pillar) < 0.01

# The crystal direction [101] is a different direction from the normal
direction = np.array([a, 0.0, c]) / np.hypot(a, c)
eps_direction = direction @ crystal_tensor @ direction
assert abs(eps_direction - (eps_a * cos2 + eps_c * sin2)) < 1e-10

# Finite plate, ten times wider than thick
eps_finite = eps_n + (cap5 - 5 * eps_n) / 10
cap5_fine = plate_capacitance(5, 1, film_tensor, n=32)
eps_finite_fine = eps_n + (cap5_fine - 5 * eps_n) / 10
assert abs(eps_finite - eps_finite_fine) < 0.05  # corner grid error

# Capacitor example
thickness, voltage, temperature = 10e-9, 0.5, 358.15
field = voltage / thickness
cap_area = eps0 * eps_n / thickness
charge_area = cap_area * voltage
eps_oxide = 3.9
eot = eps_oxide * thickness / eps_n

# Electrode screening: integrate the field through both electrodes
screening, eps_back = 0.05e-9, 4.0
eps_apparent = thickness / (thickness / eps_n + 2 * screening / eps_back)
sheet = 0.01
decay_integral = quad(lambda u: np.exp(-u), 0, 40)[0] * screening
drop = sheet / eps0 * (thickness / eps_n + 2 * decay_integral / eps_back)
assert abs(sheet * thickness / (eps0 * drop) - eps_apparent) < 1e-6

# Residual stress, one component
electrostriction, modulus, strain = 0.02, 250e9, 0.01
stress = modulus * strain
inverse_eps = 1 / (eps0 * eps_n)
stress_fraction = 2 * electrostriction * stress / inverse_eps


def gibbs(d):
    return 0.5 * inverse_eps * d**2 - electrostriction * stress * d**2


step = 1e-3
curvature = (gibbs(step) - 2 * gibbs(0) + gibbs(-step)) / step**2
assert abs(curvature / inverse_eps - (1 - stress_fraction)) < 1e-8

# Temperature and field dependence
slope, reference_temperature = -1e-3, 300.0
eps_hot = eps_n * (1 + slope * (temperature - reference_temperature))
beta = 8e9


def displacement(electric_field):
    return brentq(lambda d: inverse_eps * d + beta * d**3 - electric_field,
                  0, 1, xtol=1e-15, rtol=1e-14)


d_work = displacement(field)
eps_field = 1 / (eps0 * (inverse_eps + 3 * beta * d_work**2))
df = field * 1e-4
eps_difference = (displacement(field + df) - displacement(field - df)) \
    / (2 * df * eps0)
assert abs(eps_difference - eps_field) < 1e-3

# Tilt of the film normal
tilt_deg = 5.0
tilted = []
for sign in (-1, 1):
    angle = theta + sign * np.radians(tilt_deg)
    vector = np.array([np.sin(angle), 0, np.cos(angle)])
    tilted.append(vector @ crystal_tensor @ vector)

# Thermionic emission with image-force lowering
barrier, eps_optical = 1.0, 7.0
lowering = np.sqrt(e * field / (4 * np.pi * eps0 * eps_optical))
image = e / (16 * np.pi * eps0 * eps_optical)
search = minimize_scalar(lambda x: field * x * 1e-9 + image / (x * 1e-9),
                         bounds=(0.05, 10), method="bounded")
assert abs(search.fun - lowering) < 1e-6
thermal = kB * temperature / e
richardson = e * m0 * kB**2 / (2 * np.pi**2 * hbar**3)
prefactor = richardson * temperature**2
reduced = (barrier - lowering) / thermal
j_thermal = prefactor * np.exp(-reduced)
supply = quad(lambda u: np.log1p(np.exp(-u)), reduced, reduced + 40,
              epsabs=0, epsrel=1e-9)[0]
assert abs(prefactor * supply / j_thermal - 1) < 1e-6
j_limit = 1e-7 * 1e4
barrier_needed = lowering + thermal * np.log(prefactor / j_limit)

# Direct tunnelling through a trapezoidal barrier
mass_ratio = 0.3
mass = mass_ratio * m0
exponent = 4 * np.sqrt(2 * mass * e) / (3 * hbar * field) \
    * (barrier**1.5 - (barrier - voltage)**1.5)
wkb = quad(lambda s: 2 * thickness / hbar
           * np.sqrt(2 * mass * e * (barrier - voltage * s)), 0, 1)[0]
assert abs(wkb / exponent - 1) < 1e-9
supply_bound = 1e12  # A/cm2, deliberately generous for a metal
j_tunnel = supply_bound * np.exp(-exponent)
breakdown = 2.0  # MV/cm, rough

print(f"eps_a, eps_c = {eps_a:.0f}, {eps_c:.0f} (relative)")
print(f"a, c = {a:.3f}, {c:.3f} angstrom")
print(f"a^2, c^2 = {a**2:.3f}, {c**2:.3f} angstrom^2")
print(f"cos^2 theta, sin^2 theta = {cos2:.4f}, {sin2:.4f}")
print(f"angle of normal to c axis = {np.degrees(theta):.2f} degree")
print(f"a and c contributions = {eps_a*sin2:.2f}, {eps_c*cos2:.2f}")
print(f"out-of-plane permittivity = {eps_n:.2f} (relative)")
print(f"finite-element wide-film value = {eps_wide:.2f} (relative)")
print(f"in-plane D / normal D, magnitude = "
      f"{abs(film_tensor[0, 1])/film_tensor[1, 1]:.3f}")
print(f"wrong normal [101] gives = {eps_direction:.2f} (relative)")
print(f"reciprocal average, pillar = {eps_pillar:.2f} (relative)")
print(f"finite-element pillar value = {eps_pillar_numeric:.2f} (relative)")
print(f"film thickness = {thickness*1e9:.1f} nm")
print(f"voltage = {voltage:.2f} V")
print(f"temperature = {temperature:.2f} K")
print(f"field = {field*1e-8:.2f} MV/cm")
print(f"capacitance per area = {cap_area*100:.2f} uF/cm2")
print(f"charge per area = {charge_area*100:.2f} uC/cm2")
print(f"oxide reference permittivity = {eps_oxide:.1f} (relative)")
print(f"equivalent oxide thickness = {eot*1e9:.3f} nm")
print(f"rough screening length = {screening*1e9:.2f} nm per electrode")
print(f"rough electrode background permittivity = {eps_back:.1f}")
print(f"apparent permittivity with screening = {eps_apparent:.1f}")
print(f"rough electrostriction = {electrostriction:.2f} m4/C2")
print(f"rough modulus = {modulus*1e-9:.0f} GPa")
print(f"assumed residual strain = {strain*100:.1f} percent")
print(f"stress change of 1/eps, size = {stress_fraction*100:.0f} percent")
print(f"rough temperature slope = {slope*100:.2f} percent/K")
print(f"slope reference temperature = {reference_temperature:.0f} K")
print(f"permittivity at working temperature = {eps_hot:.1f}")
print(f"rough nonlinear beta = {beta:.1e} V m5/C3")
print(f"small-signal permittivity at field = {eps_field:.1f}")
print(f"assumed tilt = {tilt_deg:.1f} degree")
print(f"permittivity, normal nearer c = {tilted[0]:.1f}")
print(f"permittivity, normal farther from c = {tilted[1]:.1f}")
print(f"mean permittivity, width 10 t = {eps_finite_fine:.1f}")
print(f"rough electron barrier = {barrier:.2f} eV")
print(f"rough optical permittivity = {eps_optical:.1f}")
print(f"image-force lowering = {lowering:.3f} eV")
print(f"thermionic leakage = {j_thermal*1e-4:.1e} A/cm2")
print(f"rough DRAM leakage limit = {j_limit*1e-4:.1e} A/cm2")
print(f"barrier for limit, thermionic only = {barrier_needed:.2f} eV")
print(f"light tunnelling mass = {mass_ratio:.1f} electron masses")
print(f"WKB exponent = {exponent:.1f}")
print(f"generous supply current = {supply_bound:.1e} A/cm2")
print(f"direct-tunnelling estimate = {j_tunnel:.1e} A/cm2")
print(f"rough breakdown field = {breakdown:.1f} MV/cm")
print(f"working field / breakdown field = {field*1e-8/breakdown:.2f}")
print("no test failed")
```

Printed output:

```
eps_a, eps_c = 86, 170 (relative)
a, c = 4.594, 2.959 angstrom
a^2, c^2 = 21.105, 8.756 angstrom^2
cos^2 theta, sin^2 theta = 0.7068, 0.2932
angle of normal to c axis = 32.79 degree
a and c contributions = 25.22, 120.15
out-of-plane permittivity = 145.37 (relative)
finite-element wide-film value = 145.37 (relative)
in-plane D / normal D, magnitude = 0.263
wrong normal [101] gives = 110.63 (relative)
reciprocal average, pillar = 132.15 (relative)
finite-element pillar value = 132.15 (relative)
film thickness = 10.0 nm
voltage = 0.50 V
temperature = 358.15 K
field = 0.50 MV/cm
capacitance per area = 12.87 uF/cm2
charge per area = 6.44 uC/cm2
oxide reference permittivity = 3.9 (relative)
equivalent oxide thickness = 0.268 nm
rough screening length = 0.05 nm per electrode
rough electrode background permittivity = 4.0
apparent permittivity with screening = 106.6
rough electrostriction = 0.02 m4/C2
rough modulus = 250 GPa
assumed residual strain = 1.0 percent
stress change of 1/eps, size = 13 percent
rough temperature slope = -0.10 percent/K
slope reference temperature = 300 K
permittivity at working temperature = 136.9
rough nonlinear beta = 8.0e+09 V m5/C3
small-signal permittivity at field = 130.0
assumed tilt = 5.0 degree
permittivity, normal nearer c = 151.7
permittivity, normal farther from c = 138.5
mean permittivity, width 10 t = 144.7
rough electron barrier = 1.00 eV
rough optical permittivity = 7.0
image-force lowering = 0.101 eV
thermionic leakage = 3.5e-06 A/cm2
rough DRAM leakage limit = 1.0e-07 A/cm2
barrier for limit, thermionic only = 1.11 eV
light tunnelling mass = 0.3 electron masses
WKB exponent = 48.4
generous supply current = 1.0e+12 A/cm2
direct-tunnelling estimate = 9.8e-10 A/cm2
rough breakdown field = 2.0 MV/cm
working field / breakdown field = 0.25
no test failed
```
